**Saturated crack spacing in an oxide scale: shear-lag limits and their corrections**

For a scale of thickness h, uniform fracture stress σ_f and interfacial shear limit τ, saturated spacings L satisfy l_c ≤ L < 2l_c, with l_c = σ_f h/τ. The program solves the frictional sliding problem by bounded least squares, cracks a scale step by step, and asserts that all final gaps lie within these limits. It also asserts that the stress follows the predicted profile and that no section reaches σ_f when the load is raised to 3σ_f. Energy release computed from the solved stress fields is asserted to match the coefficients 1/3 and 1/6, in units of σ_f² l_c/E', where E' is the plane-strain modulus of the oxide. The longest surviving gap for an interface that is elastic before it slides is compared with direct integration of the governing equations. For rough values typical of nickel oxide on nickel, the output gives l_c = 50 µm and a mean spacing of 66.4 µm under random crack placement. In one simulated scale with a flaw site every micrometre and the stress criterion alone, a 10 % scatter in strength lowers the shortest spacing to 36 µm. With an assumed elastic decay length of 2h, which suits metal that is still elastic, interface elasticity raises the upper limit to about 104 µm at a load of 1.5σ_f.

## Program and output

```python
# Result under test: a brittle scale (thickness h, uniform fracture stress s_f)
# on a metal, with interfacial shear limited to tau, stops cracking when all
# crack spacings L satisfy l_c <= L < 2 l_c, where l_c = s_f h / tau.
# Scaled units in the tests: stress in s_f, length in l_c, shear in tau.
# "load" is the stress an uncracked scale would carry, in units of s_f.
from bisect import bisect_left
import numpy as np
from scipy.constants import micro, milli, mega, giga
from scipy.integrate import cumulative_trapezoid, solve_ivp, trapezoid
from scipy.optimize import lsq_linear

rng = np.random.default_rng(7)


def friction_equilibrium(trial, cells_per_lc):
    """Stress in a gap with free ends after a step of rigid-sliding friction.

    trial: old stress plus elastic load increment at the interior sections.
    Unknowns are the shear tractions of the cells, each within [-1, 1].
    The admissible stress closest to trial minimises complementary energy.
    """
    cells = len(trial) + 1
    end_weight = 1.0e3                      # enforces zero stress at far end
    matrix = np.tril(np.ones((cells, cells))) / cells_per_lc
    matrix[-1] *= end_weight
    # the tiny factor keeps round-off from pushing tractions over the bound
    target = np.append(np.asarray(trial) * (1 - 1e-7), 0.0)
    fit = lsq_linear(matrix, target, bounds=(-1.0, 1.0), method="bvls",
                     tol=1e-10, max_iter=2000)
    return (matrix @ fit.x)[:-1]


def predicted_profile(sections, load, cells_per_lc):
    j = np.arange(1, sections + 1)
    distance = np.minimum(j, sections + 1 - j) / cells_per_lc
    return np.minimum(load, distance)


# --- Test 1: crack a scale step by step with the friction solver -----------
n_lc = 12.5                 # cells per l_c; half-integer avoids exact ties
first_load = 1.01
worst_profile_error = 0.0


def solve_and_compare(trial, load):
    global worst_profile_error
    stress = friction_equilibrium(trial, n_lc)
    error = np.max(np.abs(stress - predicted_profile(len(stress), load, n_lc)))
    worst_profile_error = max(worst_profile_error, error)
    return stress


pending = [solve_and_compare(np.full(199, first_load), first_load)]
saturated = []
while pending:
    stress = pending.pop()
    sites = np.flatnonzero(stress >= 1.0)
    if len(sites) == 0:
        saturated.append(stress)
        continue
    site = rng.choice(sites)
    pending.append(solve_and_compare(stress[:site], first_load))
    pending.append(solve_and_compare(stress[site + 1:], first_load))
solver_gaps = np.array([(len(s) + 1) / n_lc for s in saturated])
assert len(solver_gaps) > 5
assert solver_gaps.min() >= 1.0 and solver_gaps.max() <= 2.0

# Overload the saturated scale: no section may reach the fracture stress.
overload = 3.0
peak_after_overload = 0.0
for stress in saturated:
    loaded = solve_and_compare(stress + overload - first_load, overload)
    peak_after_overload = max(peak_after_overload, loaded.max())
assert peak_after_overload < 1.0
assert worst_profile_error < 2e-3           # finite end weight


# --- Test 2: energy available to a crack, from solver stress fields --------
def net_energy_release(gap_cells, cells_per_lc):
    """Strain energy released less friction work, in h s_f^2 l_c / E'."""
    before = friction_equilibrium(np.full(gap_cells - 1, 1.0), cells_per_lc)
    middle = gap_cells // 2
    after = friction_equilibrium(before[:middle - 1], cells_per_lc)
    old = np.concatenate(([0.0], before[:middle]))
    new = np.concatenate(([0.0], after, [0.0]))
    dx = 1.0 / cells_per_lc
    released = trapezoid((old**2 - new**2) / 2, dx=dx)
    slip = cumulative_trapezoid(old - new, dx=dx, initial=0.0)
    return 2 * (released - trapezoid(np.abs(slip), dx=dx))


release_isolated = net_energy_release(80, 20)
release_last = net_energy_release(40, 20)
assert abs(release_isolated - 1 / 3) < 0.005    # grid error
assert abs(release_last - 1 / 6) < 0.005


# --- Test 3: interface that is elastic before it slides --------------------
def longest_gap_formula(load, decay):
    beta = np.arcsinh(decay / (load - 1))
    return 2 * (load - decay / np.tanh(beta) + decay * beta)


def longest_gap_integrated(load, decay):
    """Integrate outward from a centre just at s_f to the free end."""
    def slopes(x, y):
        stress, shear = y
        return [-min(shear, 1.0), (load - stress) / decay**2]

    def free_end(x, y):
        return y[0]
    free_end.terminal = True
    run = solve_ivp(slopes, (0, 5), [1.0, 0.0], events=free_end,
                    max_step=0.005, rtol=1e-8, atol=1e-10)
    return 2 * run.t_events[0][0]


for load in (1.1, 1.5, 2.0):
    for decay in (0.1, 0.2):
        assert abs(longest_gap_formula(load, decay)
                   - longest_gap_integrated(load, decay)) < 1e-4


# --- Crack placement in a long scale, with and without strength scatter ----
def placed_gaps(strength, sites_per_lc):
    """Sites are tried in order of strength as the load rises."""
    count = len(strength)
    order = np.lexsort((rng.random(count), strength)).tolist()
    values = strength.tolist()
    cracks = [0, count]
    for i in order:
        if i == 0:
            continue
        k = bisect_left(cracks, i)
        distance = min(i - cracks[k - 1], cracks[k] - i)
        if distance >= values[i] * sites_per_lc:
            cracks.insert(k, i)
    return np.diff(cracks) / sites_per_lc


# --- Worked example: NiO on annealed nickel, rough typical values ----------
h = 5 * micro
s_f = 500 * mega
tau = 50 * mega
young = 200 * giga
poisson = 0.3
poisson_metal = 0.5             # metal flows plastically
residual = -100 * mega
toughness = 1.2 * mega          # Pa m^0.5
metal_flow = 100 * mega
sheet = 1 * milli               # scale on both faces
scatter = 0.10

l_c = s_f * h / tau
plane_modulus = young / (1 - poisson**2)


def strain_at(load):
    stiffness = plane_modulus * (1 - poisson * poisson_metal)
    return (load * s_f - residual) / stiffness


site_count = round(l_c / micro)             # one flaw site per micrometre
uniform = placed_gaps(np.ones(4000 * site_count), site_count)
assert uniform.min() >= 1.0 and uniform.max() < 2.0
strengths = 1 + scatter * rng.standard_normal(4000 * site_count)
scattered = placed_gaps(strengths, site_count)

fracture_energy = toughness**2 / plane_modulus
energy_scale = s_f**2 * l_c / plane_modulus
assert energy_scale / 6 > fracture_energy   # example meets energy condition
decay_length = 2 * h
shear_yield = metal_flow / np.sqrt(3)
axial_left = np.sqrt(metal_flow**2 - 3 * tau**2)
um = l_c / micro

print("TESTS (scaled)")
print(f"Friction solver: number of final gaps = {len(solver_gaps)}")
print(f"Friction solver: shortest gap / l_c = {solver_gaps.min():.2f}")
print(f"Friction solver: longest gap / l_c = {solver_gaps.max():.2f}")
print(f"Largest profile error / s_f = {worst_profile_error:.1e}")
print(f"Overload applied / s_f = {overload:.1f}")
print(f"Peak stress after overload / s_f = {peak_after_overload:.3f}")
print(f"Energy coefficient, isolated crack = {release_isolated:.4f}")
print(f"Energy coefficient, halving of 2 l_c = {release_last:.4f}")
print("EXAMPLE INPUTS (rough)")
print(f"Scale thickness h = {h / micro:.1f} um")
print(f"Fracture stress s_f = {s_f / mega:.0f} MPa")
print(f"Interfacial shear strength tau = {tau / mega:.0f} MPa")
print(f"Oxide Young modulus = {young / giga:.0f} GPa")
print(f"Poisson ratio, oxide = {poisson:.2f}")
print(f"Poisson ratio, flowing metal = {poisson_metal:.2f}")
print(f"Residual stress = {residual / mega:.0f} MPa")
print(f"Oxide toughness = {toughness / mega:.1f} MPa m^0.5")
print(f"Metal flow stress = {metal_flow / mega:.0f} MPa")
print(f"Metal sheet thickness = {sheet / milli:.1f} mm")
print("EXAMPLE RESULTS")
print(f"Transfer length l_c = {um:.1f} um")
print(f"Spacing range = {um:.1f} to {2 * um:.1f} um")
for gap in (1.0, 1.5, 2.0):
    centre = tau * gap * l_c / (2 * h)
    print(f"Centre stress, gap {gap * um:.0f} um = {centre / mega:.0f} MPa")
print(f"Plane-strain modulus E' = {plane_modulus / giga:.1f} GPa")
print(f"Strain at first cracking = {100 * strain_at(1):.3f} %")
print(f"Random placement: number of gaps = {len(uniform)}")
print(f"Random placement: shortest gap = {uniform.min() * um:.0f} um")
print(f"Random placement: mean gap = {uniform.mean() * um:.1f} um")
print(f"Random placement: longest gap = {uniform.max() * um:.0f} um")
print("NEGLECTED EFFECTS")
print(f"Strength scatter (std/mean) = {100 * scatter:.0f} %")
print(f"With scatter: shortest gap = {scattered.min() * um:.0f} um")
print(f"With scatter: mean gap = {scattered.mean() * um:.1f} um")
print(f"With scatter: longest gap = {scattered.max() * um:.0f} um")
print(f"With scatter: gaps below l_c = {100 * np.mean(scattered < 1):.0f} %")
print(f"Elastic decay length (2h) = {decay_length / micro:.0f} um")
for load in (1.1, 1.5, 2.0):
    longest = longest_gap_formula(load, decay_length / l_c) * um
    print(f"Elastic interface, load {load:.1f} s_f, strain "
          f"{100 * strain_at(load):.3f} %: longest gap = {longest:.1f} um")
print(f"Oxide fracture energy = {fracture_energy:.2f} J/m2")
print(f"Energy release (rigid interface), isolated crack = {energy_scale / 3:.2f} J/m2")
print(f"Energy release (rigid interface), halving of 2 l_c = {energy_scale / 6:.2f} J/m2")
no_residual = strain_at(1) + residual / (
    plane_modulus * (1 - poisson * poisson_metal))
print(f"First-crack strain without residual = {100 * no_residual:.3f} %")
print(f"Metal shear yield stress = {shear_yield / mega:.1f} MPa")
print(f"Spacing floor at shear yield = {s_f * h / shear_yield / micro:.1f} um")
print(f"Metal axial stress left beside tau (no transverse stress) = {axial_left / mega:.0f} MPa")
print(f"Load shed into sheet = {2 * s_f * h / sheet / mega:.1f} MPa")
print("OK")
```

Printed output:

```
TESTS (scaled)
Friction solver: number of final gaps = 11
Friction solver: shortest gap / l_c = 1.04
Friction solver: longest gap / l_c = 1.92
Largest profile error / s_f = 2.2e-05
Overload applied / s_f = 3.0
Peak stress after overload / s_f = 0.960
Energy coefficient, isolated crack = 0.3325
Energy coefficient, halving of 2 l_c = 0.1662
EXAMPLE INPUTS (rough)
Scale thickness h = 5.0 um
Fracture stress s_f = 500 MPa
Interfacial shear strength tau = 50 MPa
Oxide Young modulus = 200 GPa
Poisson ratio, oxide = 0.30
Poisson ratio, flowing metal = 0.50
Residual stress = -100 MPa
Oxide toughness = 1.2 MPa m^0.5
Metal flow stress = 100 MPa
Metal sheet thickness = 1.0 mm
EXAMPLE RESULTS
Transfer length l_c = 50.0 um
Spacing range = 50.0 to 100.0 um
Centre stress, gap 50 um = 250 MPa
Centre stress, gap 75 um = 375 MPa
Centre stress, gap 100 um = 500 MPa
Plane-strain modulus E' = 219.8 GPa
Strain at first cracking = 0.321 %
Random placement: number of gaps = 3013
Random placement: shortest gap = 50 um
Random placement: mean gap = 66.4 um
Random placement: longest gap = 99 um
NEGLECTED EFFECTS
Strength scatter (std/mean) = 10 %
With scatter: shortest gap = 36 um
With scatter: mean gap = 59.3 um
With scatter: longest gap = 99 um
With scatter: gaps below l_c = 32 %
Elastic decay length (2h) = 10 um
Elastic interface, load 1.1 s_f, strain 0.348 %: longest gap = 116.5 um
Elastic interface, load 1.5 s_f, strain 0.455 %: longest gap = 103.9 um
Elastic interface, load 2.0 s_f, strain 0.589 %: longest gap = 102.0 um
Oxide fracture energy = 6.55 J/m2
Energy release (rigid interface), isolated crack = 18.96 J/m2
Energy release (rigid interface), halving of 2 l_c = 9.48 J/m2
First-crack strain without residual = 0.268 %
Metal shear yield stress = 57.7 MPa
Spacing floor at shear yield = 43.3 um
Metal axial stress left beside tau (no transverse stress) = 50 MPa
Load shed into sheet = 5.0 MPa
OK
```
